# The R⁻⁷ Dispersion Term: Origin, Symmetry, Averaging and Origin Shifts: a program that tests the result

```python
"""
Dispersion energy of two molecules A and B: -C6(n)/R^6 - C7(n)/R^7 - ...
R n runs from the origin of A to the origin of B.  Result under test:
  C7 = (1/3 pi) int_0^inf t_ab t_cde [alphaA_ac AB_b,de - AA_a,cd alphaB_be] dxi
with alpha the dipole polarizability and A_a,bc the dipole-quadrupole
polarizability at imaginary frequency i xi, t_ab = R^3 d_a d_b (1/R) and
t_cde = R^4 d_c d_d d_e (1/R).  C7 vanishes for two centrosymmetric molecules
and on orientational averaging; an origin shift changes it by the gradient of
the R^-6 energy.  Atomic units (hbar = 4 pi eps0 = 1) are used internally.
Molecules: coupled Hartree-Fock response, aug-cc-pVDZ basis.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants
from scipy.spatial.transform import Rotation
from pyscf import gto, scf

BASIS = "aug-cc-pvdz"
HF_BOND, H2_BOND = 1.73, 1.40            # chosen round bond lengths, bohr
DELTA = np.eye(3)
x_node, x_weight = np.polynomial.legendre.leggauss(60)
XI = (1 + x_node) / (1 - x_node)
XI_WEIGHT = 2 * x_weight / (1 - x_node) ** 2


def unit(vector):
    vector = np.array(vector, dtype=float)
    return vector / np.linalg.norm(vector)


def build(atoms):
    spec = [(s, tuple(float(c) for c in pos)) for s, pos in atoms]
    return gto.M(atom=spec, unit="Bohr", basis=BASIS, verbose=0)


def run_scf(mol, extra=None):
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad = 1e-11, 1e-8
    if extra is not None:
        core = mf.get_hcore() + extra
        mf.get_hcore = lambda *args: core
    mf.kernel()
    assert mf.converged
    return mf


def monomer(atoms):
    """Excitation energies and AO transition densities of coupled HF."""
    mol = build(atoms)
    mf = run_scf(mol)
    nocc = mol.nelectron // 2
    occ, vir = mf.mo_coeff[:, :nocc], mf.mo_coeff[:, nocc:]
    eri = mol.intor("int2e")
    ovov = np.einsum("pqrs,pi,qa,rj,sb->iajb", eri, occ, vir, occ, vir,
                     optimize=True)
    oovv = np.einsum("pqrs,pi,qj,ra,sb->ijab", eri, occ, occ, vir, vir,
                     optimize=True)
    size = nocc * vir.shape[1]
    gap = (mf.mo_energy[None, nocc:] - mf.mo_energy[:nocc, None]).ravel()
    direct = ovov.reshape(size, size)
    ladder = oovv.transpose(0, 2, 1, 3).reshape(size, size)
    crossed = ovov.transpose(0, 3, 2, 1).reshape(size, size)
    plus = np.diag(gap) + 4 * direct - ladder - crossed
    minus = np.diag(gap) - ladder + crossed
    val, vec = np.linalg.eigh(minus)
    assert val.min() > 0
    root = (vec * np.sqrt(val)) @ vec.T
    omega2, modes = np.linalg.eigh(root @ plus @ root)
    assert omega2.min() > 0
    omega = np.sqrt(omega2)
    amp = (root @ modes * np.sqrt(2 / omega)).reshape(nocc, -1, size)
    rho = np.einsum("pi,qa,ian->pqn", occ, vir, amp, optimize=True)
    return SimpleNamespace(mol=mol, atoms=atoms, omega=omega,
                           rho=rho.reshape(-1, size))


def quadrupole_integrals(mol):
    """Traceless electronic quadrupole operator, electron charge -1."""
    nao = mol.nao_nr()
    rr = mol.intor("int1e_rr").reshape(3, 3, nao, nao)
    trace = np.einsum("aapq->pq", rr)
    return -0.5 * (3 * rr - DELTA[:, :, None, None] * trace)


def response(m, origin=(0.0, 0.0, 0.0), xi=XI):
    """alpha[k,a,b] and A[k,a,b,c] at imaginary frequencies xi[k]."""
    with m.mol.with_common_orig(tuple(origin)):
        dip = -m.mol.intor("int1e_r").reshape(3, -1) @ m.rho
        quad = quadrupole_integrals(m.mol).reshape(9, -1) @ m.rho
    weight = 2 * m.omega / (m.omega ** 2 + np.asarray(xi)[:, None] ** 2)
    alpha = np.einsum("kn,an,bn->kab", weight, dip, dip)
    mixed = np.einsum("kn,an,bn->kab", weight, dip, quad)
    return alpha, mixed.reshape(-1, 3, 3, 3)


def t2(n):
    return 3 * np.outer(n, n) - DELTA


def t3(n):
    nd = np.einsum("a,bc->abc", n, DELTA)
    return (-15 * np.einsum("a,b,c->abc", n, n, n)
            + 3 * (nd + nd.transpose(1, 0, 2) + nd.transpose(1, 2, 0)))


def c6(resp_a, resp_b, n):
    left = np.einsum("ab,kac,cd->kbd", t2(n), resp_a[0], t2(n))
    return XI_WEIGHT @ np.einsum("kbd,kbd->k", left, resp_b[0]) / (2 * np.pi)


def c7(resp_a, resp_b, n):
    (al_a, mix_a), (al_b, mix_b) = resp_a, resp_b
    two, three = t2(n), t3(n)
    first = np.einsum("ab,kac,cde,kbde->k", two, al_a, three, mix_b,
                      optimize=["einsum_path", (0, 1), (0, 1), (0, 1)])
    second = np.einsum("ab,kbe,cde,kacd->k", two, al_b, three, mix_a,
                       optimize=["einsum_path", (0, 1), (0, 1), (0, 1)])
    return XI_WEIGHT @ (first - second) / (3 * np.pi)


def rotated(resp, rot):
    alpha = rot @ resp[0] @ rot.T
    mixed = np.einsum("ax,kxyz->kayz", rot, resp[1])
    mixed = rot @ mixed @ rot.T
    return alpha, mixed


def full_dispersion(ma, mb, shift):
    """Sum over states with unexpanded Coulomb integrals."""
    moved = [(s, np.array(pos) + shift) for s, pos in mb.atoms]
    pair = build(list(ma.atoms) + moved)
    na, nt = ma.mol.nbas, pair.nbas
    v = pair.intor("int2e", shls_slice=(0, na, 0, na, na, nt, na, nt))
    v = v.reshape(ma.rho.shape[0], mb.rho.shape[0])
    coupling = ma.rho.T @ v @ mb.rho
    return -np.sum(coupling ** 2 / (ma.omega[:, None] + mb.omega[None, :]))


# ---- monomers: F nucleus, or the H2 bond centre, lies at the origin ----
axis_b = unit([0.6, 0.1, -0.8])
h2_dir1, h2_dir2 = unit([0.3, 0.5, 0.8]), unit([0.9, -0.2, 0.3])
hf = monomer([("F", np.zeros(3)), ("H", np.array([0, 0, HF_BOND]))])
hf_b = monomer([("F", np.zeros(3)), ("H", HF_BOND * axis_b)])
h2 = monomer([("H", -H2_BOND / 2 * h2_dir1), ("H", H2_BOND / 2 * h2_dir1)])
h2_b = monomer([("H", -H2_BOND / 2 * h2_dir2), ("H", H2_BOND / 2 * h2_dir2)])
r_hf, r_hfb, r_h2, r_h2b = [response(m) for m in (hf, hf_b, h2, h2_b)]

# ---- A as the quadrupole induced by a uniform field (finite differences) ----
static_al, static_mix = [t[0] for t in response(hf, xi=[0.0])]
static_h2 = np.trace(response(h2, xi=[0.0])[0][0]) / 3
a_par, a_perp = static_mix[2, 2, 2], static_mix[0, 0, 2]
field = 1e-3
position, quad_op = hf.mol.intor("int1e_r"), quadrupole_integrals(hf.mol)
induced = {}
for a, b in ((2, 2), (0, 0)):
    values = [np.sum(run_scf(hf.mol, s * field * position[a]).make_rdm1()
                     * quad_op[b, 2]) for s in (1, -1)]
    induced[a] = (values[0] - values[1]) / (2 * field)
assert abs(induced[2] - a_par) < 2e-3 * max(1, abs(a_par))
assert abs(induced[0] - a_perp) < 2e-3 * max(1, abs(a_perp))

# ---- general HF-HF pair: unexpanded energy against the tensor formulas ----
n_pair = unit([0.48, 0.36, 0.80])
distances = np.array([35.0, 50.0, 70.0])
e_plus = np.array([full_dispersion(hf, hf_b, r * n_pair) for r in distances])
e_minus = np.array([full_dispersion(hf, hf_b, -r * n_pair) for r in distances])
powers = np.vander(distances ** -2.0, 3, increasing=True)
c6_full = -np.linalg.solve(powers, distances ** 6 * (e_plus + e_minus) / 2)[0]
c7_full = -np.linalg.solve(powers, distances ** 7 * (e_plus - e_minus) / 2)[0]
c6_pair, c7_pair = c6(r_hf, r_hfb, n_pair), c7(r_hf, r_hfb, n_pair)
assert abs(c6_full / c6_pair - 1) < 1e-3     # truncated series in 1/R^2
assert abs(c7_full / c7_pair - 1) < 2e-3

# ---- two centrosymmetric molecules, and one only ----
c7_h2h2, c7_hfh2 = c7(r_h2, r_h2b, n_pair), c7(r_hf, r_h2, n_pair)
e_h2 = [full_dispersion(h2, h2_b, s * 35.0 * n_pair) for s in (1, -1)]
odd_h2 = abs((e_h2[0] - e_h2[1]) / (e_h2[0] + e_h2[1]))
odd_hf = abs((e_plus[0] - e_minus[0]) / (e_plus[0] + e_minus[0]))
assert abs(c7_h2h2) < 1e-4 and odd_h2 < 1e-6
assert abs(c7_hfh2) > 1e-1 and odd_hf > 1e-4

# ---- averages: the 24 cube rotations average tensors of rank 1 to 3 exactly
cube = Rotation.create_group("O").as_matrix()
turned_a = [rotated(r_hf, g) for g in cube]
turned_b = [rotated(r_hfb, g) for g in cube]
table = np.array([[c7(p, q, n_pair) for q in turned_b] for p in turned_a])
average, rms = table.mean(), np.sqrt(np.mean(table ** 2))
assert abs(average) < 1e-6 * rms

# ---- origin shifts, off the axis, against the gradient of the R^-6 energy ----
d_a, d_b = np.array([0.3, -0.2, 0.5]), np.array([-0.4, 0.1, 0.25])


def e6(vec):
    r = np.linalg.norm(vec)
    return -c6(r_hf, r_hfb, vec / r) / r ** 6


step = 1e-5
for sa, sb in ((d_a, 0 * d_b), (0 * d_a, d_b), (d_a, d_b)):
    rel = sb - sa
    slope = (e6(n_pair + step * rel) - e6(n_pair - step * rel)) / (2 * step)
    change = c7(response(hf, sa), response(hf_b, sb), n_pair) - c7_pair
    assert abs(change - slope) < 1e-5 * max(1, abs(slope))

# ---- worked example: HF with a freely rotating H2 molecule ----
mean_h2 = np.einsum("kaa->k", r_h2[0]) / 3
rotor = (mean_h2[:, None, None] * DELTA, np.zeros_like(r_h2[1]))


def direction(deg):
    t = np.radians(deg)
    return np.array([np.sin(t), 0.0, np.cos(t)])


def c7_axial(resp, deg):
    c = np.cos(np.radians(deg))
    par, perp = resp[1][:, 2, 2, 2], resp[1][:, 0, 0, 2]
    shape = 3 * par * c ** 3 + perp * (6 * c - 4 * c ** 3)
    return 2 / np.pi * (XI_WEIGHT @ (mean_h2 * shape))


angles = (0, 60, 90, 120, 180)
c6_at = {t: c6(r_hf, rotor, direction(t)) for t in angles}
c7_at = {t: c7_axial(r_hf, t) for t in angles}
for t in angles:        # average over H2 alone leaves the term with A of HF
    partial = np.mean([c7(r_hf, rotated(r_h2, g), direction(t)) for g in cube])
    assert abs(partial - c7_at[t]) < 1e-5 * max(1, abs(c7_at[0]))

d_mid = HF_BOND / 2
r_mid = response(hf, (0, 0, d_mid))
mid_at = {t: c7_axial(r_mid, t) for t in (0, 60)}
t60, h = np.radians(60), 1e-4
c6_slope = (c6(r_hf, rotor, direction(60 + np.degrees(h)))
            - c6(r_hf, rotor, direction(60 - np.degrees(h)))) / (2 * h)
radial_part = -6 * d_mid * c6_at[60] * np.cos(t60)
angular_part = -d_mid * np.sin(t60) * c6_slope
assert abs(mid_at[0] - c7_at[0] + 6 * d_mid * c6_at[0]) < 1e-5
assert abs(mid_at[60] - c7_at[60] - radial_part - angular_part) < 1e-5
assert abs(angular_part) > 1e-3              # proportionality alone would fail

centre = c7_at[0] / (6 * c6_at[0])
r_centre = response(hf, (0, 0, centre))
centre_at = {t: c7_axial(r_centre, t) for t in (0, 60)}
assert abs(centre_at[0]) < 1e-5


def two_terms(r, origin_mid):
    r_used = r - d_mid if origin_mid else r
    seven = mid_at[0] if origin_mid else c7_at[0]
    return -c6_at[0] / r_used ** 6, -seven / r_used ** 7


gap_near, gap_far = [sum(two_terms(r, False)) - sum(two_terms(r, True))
                     for r in (400.0, 800.0)]
assert abs(gap_near / gap_far / 2 ** 8 - 1) < 0.05   # mismatch starts at R^-8

# ---- output ----
hartree = constants.physical_constants["Hartree energy"][0]
bohr = constants.physical_constants["Bohr radius"][0]
U6, U7 = "E_h a0^6", "E_h a0^7"
print(f"bond lengths: HF {HF_BOND:.2f} a0, H2 {H2_BOND:.2f} a0")
print(f"HF static alpha parallel      {static_al[2, 2]:.3f} a.u.")
print(f"HF static alpha perpendicular {static_al[0, 0]:.3f} a.u.")
print(f"H2 static mean alpha          {static_h2:.3f} a.u.")
print(f"HF static A_par  (origin F)   {a_par:.4f} a.u.")
print(f"   same from finite field     {induced[2]:.4f} a.u.")
print(f"HF static A_perp (origin F)   {a_perp:.4f} a.u.")
print(f"   same from finite field     {induced[0]:.4f} a.u.")
print("General HF-HF pair, origins at F:")
print(f"  axis B = {np.round(axis_b, 4)}, n = {np.round(n_pair, 4)}")
print(f"  C6 formula {c6_pair:.4f}, unexpanded {c6_full:.4f} {U6}")
print(f"  C7 formula {c7_pair:.4f}, unexpanded {c7_full:.4f} {U7}")
print(f"  odd share of energy at 35 a0: {odd_hf:.3e}")
print(f"  C7 averaged over both: {average:.1e} {U7}")
print(f"  rms C7 over the same orientations: {rms:.3f} {U7}")
print(f"H2-H2 pair: C7 = {c7_h2h2:.1e} {U7}, odd share {odd_h2:.1e}")
print(f"HF-H2 pair, H2 fixed: C7 = {c7_hfh2:.4f} {U7}")
print("HF with freely rotating H2, theta from F->H axis, origin F:")
for t in angles:
    print(f"  theta {t:3d} deg: C6 {c6_at[t]:.4f} {U6}, C7 {c7_at[t]:.4f} {U7}")
print(f"  C6(0) = {c6_at[0] * hartree * bohr ** 6:.4e} J m^6")
print(f"  C7(0) = {c7_at[0] * hartree * bohr ** 7:.4e} J m^7")
print(f"origin moved to bond midpoint, d = {d_mid:.3f} a0:")
print(f"  C7(0)  = {mid_at[0]:.4f} {U7}")
print(f"  -6 d C6(0) = {-6 * d_mid * c6_at[0]:.4f} {U7}")
print(f"  C7(60) = {mid_at[60]:.4f} {U7}")
print(f"  change at 60 deg, part in C6:       {radial_part:.4f} {U7}")
print(f"  change at 60 deg, part in dC6/dtheta: {angular_part:.4f} {U7}")
print(f"collinear dispersion centre: {centre:.4f} a0 from F towards H")
print(f"  C7(60) about that centre: {centre_at[60]:.4f} {U7}")
print("collinear energies, H2 at 20 a0 from F on the H side:")
for name, flag in (("F nucleus", False), ("midpoint", True)):
    six, seven = (1e9 * e for e in two_terms(20.0, flag))
    print(f"  {name}: E6 {six:.3f}, E7 {seven:.3f}, sum {six + seven:.3f} nE_h")
print("every check passed")
```

Output:

```
bond lengths: HF 1.73 a0, H2 1.40 a0
HF static alpha parallel      5.572 a.u.
HF static alpha perpendicular 3.787 a.u.
H2 static mean alpha          5.110 a.u.
HF static A_par  (origin F)   5.3987 a.u.
   same from finite field     5.3988 a.u.
HF static A_perp (origin F)   1.3438 a.u.
   same from finite field     1.3438 a.u.
General HF-HF pair, origins at F:
  axis B = [ 0.597   0.0995 -0.796 ], n = [0.48 0.36 0.8 ]
  C6 formula 14.3308, unexpanded 14.3308 E_h a0^6
  C7 formula 24.9634, unexpanded 24.9634 E_h a0^7
  odd share of energy at 35 a0: 4.986e-02
  C7 averaged over both: -6.9e-16 E_h a0^7
  rms C7 over the same orientations: 20.750 E_h a0^7
H2-H2 pair: C7 = -2.6e-12 E_h a0^7, odd share 5.9e-14
HF-H2 pair, H2 fixed: C7 = 20.9727 E_h a0^7
HF with freely rotating H2, theta from F->H axis, origin F:
  theta   0 deg: C6 13.4164 E_h a0^6, C7 29.6849 E_h a0^7
  theta  60 deg: C6 11.8876 E_h a0^6, C7 8.7717 E_h a0^7
  theta  90 deg: C6 11.3780 E_h a0^6, C7 0.0000 E_h a0^7
  theta 120 deg: C6 11.8876 E_h a0^6, C7 -8.7717 E_h a0^7
  theta 180 deg: C6 13.4164 E_h a0^6, C7 -29.6849 E_h a0^7
  C6(0) = 1.2844e-78 J m^6
  C7(0) = 1.5039e-88 J m^7
origin moved to bond midpoint, d = 0.865 a0:
  C7(0)  = -39.9464 E_h a0^7
  -6 d C6(0) = -69.6313 E_h a0^7
  C7(60) = -20.7543 E_h a0^7
  change at 60 deg, part in C6:       -30.8484 E_h a0^7
  change at 60 deg, part in dC6/dtheta: 1.3224 E_h a0^7
collinear dispersion centre: 0.3688 a0 from F towards H
  C7(60) about that centre: -3.8157 E_h a0^7
collinear energies, H2 at 20 a0 from F on the H side:
  F nucleus: E6 -209.632, E7 -23.191, sum -232.823 nE_h
  midpoint: E6 -273.317, E7 42.528, sum -230.788 nE_h
every check passed
```
